## The on-top pair density and the symmetry dilemma of stretched H₂

### Definitions and conventions

Hartree atomic units are used. The spin densities are \(n_\uparrow(\mathbf r)\) and \(n_\downarrow(\mathbf r)\), with \(n=n_\uparrow+n_\downarrow\), \(m=n_\uparrow-n_\downarrow\) and \(\zeta=m/n\). With \(x=(\mathbf r,s)\) and a normalised \(N\)-electron wave function \(\Phi\), the spin-summed pair density is

\[
P(\mathbf r,\mathbf r')=N(N-1)\sum_{s,s'}\int dx_3\cdots dx_N\,|\Phi(\mathbf r s,\mathbf r's',x_3,\dots,x_N)|^2 .
\]

It integrates to \(N(N-1)\), and \(\int P(\mathbf r,\mathbf r')\,d^3r'=(N-1)\,n(\mathbf r)\), because \(n\) is \(N\) times the one-electron marginal of \(|\Phi|^2\). The on-top pair density is \(\Pi(\mathbf r)=P(\mathbf r,\mathbf r)\). Terms with \(s=s'\) vanish at \(\mathbf r=\mathbf r'\) by antisymmetry, so \(\Pi\) counts opposite-spin pairs only.

The exchange-correlation hole is \(n_{xc}(\mathbf r,\mathbf r')=P(\mathbf r,\mathbf r')/n(\mathbf r)-n(\mathbf r')\). Integrating over \(\mathbf r'\) gives \((N-1)-N=-1\). Its on-top value is \(\Pi/n-n\), which cannot lie below \(-n\) because \(\Pi\ge0\). Two dimensionless measures are used: the local ratio \(2\Pi/n^2\) and its system average \(\eta=\int\Pi\,\big/\int(n^2/2)\).

A restricted solution puts both electrons of H₂ in one \(\sigma_g\) orbital (RHF in Hartree–Fock theory, RLSD in the local spin density approximation). A broken-symmetry (BS) solution has different up and down orbitals, which localise on opposite atoms as the bond length \(R\) grows (UHF, ULSD). FCI denotes the exact solution in a finite orbital basis.

### The exact state has no spin density

A two-electron state with \(M_S=0\) is fixed by the real amplitude \(\Psi(\mathbf r_1,\mathbf r_2)\) for the up electron at \(\mathbf r_1\) and the down electron at \(\mathbf r_2\):

\[
\Phi=\tfrac{1}{\sqrt2}\left[\Psi(\mathbf r_1,\mathbf r_2)\,\alpha(1)\beta(2)-\Psi(\mathbf r_2,\mathbf r_1)\,\beta(1)\alpha(2)\right],\qquad \iint\Psi^2=1 .
\]

The definitions give \(n_\uparrow(\mathbf r)=\int\Psi(\mathbf r,\mathbf r_2)^2d^3r_2\), \(n_\downarrow(\mathbf r)=\int\Psi(\mathbf r_1,\mathbf r)^2d^3r_1\) and \(P(\mathbf r,\mathbf r')=\Psi(\mathbf r,\mathbf r')^2+\Psi(\mathbf r',\mathbf r)^2\), so that

\[
\Pi(\mathbf r)=2\,\Psi(\mathbf r,\mathbf r)^2 .
\]

Split \(\Psi\) into normalised parts that are symmetric and antisymmetric under \(\mathbf r_1\leftrightarrow\mathbf r_2\), \(\Psi=\sqrt w\,\Psi_S+\sqrt{1-w}\,\Psi_T\). Inserted in \(\Phi\), the symmetric part multiplies \((\alpha\beta-\beta\alpha)/\sqrt2\), the singlet, and the antisymmetric part multiplies \((\alpha\beta+\beta\alpha)/\sqrt2\), the \(M_S=0\) triplet. The eigenvalues of \(S^2\) are 0 and 2, so \(\langle S^2\rangle=2(1-w)\), or \(w=1-\langle S^2\rangle/2\).

Renaming the integration variable in \(n_\downarrow\) and exchanging the arguments gives \(n_\downarrow(\mathbf r)=\int[\sqrt w\,\Psi_S(\mathbf r,\mathbf r_2)-\sqrt{1-w}\,\Psi_T(\mathbf r,\mathbf r_2)]^2d^3r_2\), while \(n_\uparrow\) has the plus sign. The squares add in \(n\) and the cross terms add in \(m\). In \(\Pi\) only the singlet survives, since \(\Psi_T(\mathbf r,\mathbf r)=0\):

\[
n=w\,n_S+(1-w)\,n_T,\qquad m=4\sqrt{w(1-w)}\int\Psi_S(\mathbf r,\mathbf r_2)\Psi_T(\mathbf r,\mathbf r_2)\,d^3r_2,\qquad \Pi=w\,\Pi_S .
\]

The nonrelativistic, field-free Hamiltonian commutes with the exchange of \(\mathbf r_1\) and \(\mathbf r_2\), so it has no matrix element between \(\Psi_S\) and \(\Psi_T\), and

\[
E=wE_S+(1-w)E_T=E_S+(1-w)(E_T-E_S),
\]

where \(E_S\) and \(E_T\) are the energies of the two components.

The ground state is a singlet at every finite \(R\). If \(\Psi\) minimises the energy among all spatial functions, \(|\Psi|\) has the same kinetic and potential energy and is also a minimiser. A sign change of \(\Psi\) would give \(|\Psi|\) a kink across the nodal surface, which an eigenfunction cannot have. The ground state therefore has one sign; two such functions cannot be orthogonal, so it is nondegenerate and has definite exchange symmetry; an antisymmetric function takes both signs, so it is symmetric. Hence \(w=1\) and \(m(\mathbf r)=0\) everywhere. Any nonzero \(m\) from a BS calculation is wrong as a ground-state spin density, and exact spin-density functional theory would return \(m=0\). The dilemma belongs to Hartree–Fock theory and to approximate functionals.

### The dilemma

Let \(a\) and \(b\) be hydrogen 1s orbitals on nuclei A and B, with \(R\) so large that overlap terms can be dropped. The restricted amplitude is \(\tfrac12[a(1)+b(1)][a(2)+b(2)]=\tfrac12[ab+ba+aa+bb]\), half covalent and half ionic. A covalent product has energy \(2E_{\rm H}\), since the four interatomic Coulomb terms \(+1/R,+1/R,-1/R,-1/R\) cancel. An ionic product has \(2E_{\rm H}+U-2/R+1/R\), where \(U\) is the repulsion of two electrons in one 1s orbital. With frozen orbitals the RHF energy tends to \(2E_{\rm H}+\tfrac12(U-1/R)\), which does not approach \(2E_{\rm H}\).

In RLSD each atom holds half an up and half a down electron. At large \(R\) the fragments are neutral and spherical, so they do not interact electrostatically, and the kinetic and local exchange-correlation energies are sums over the atoms. The energy tends to \(2E_{\rm H}(\tfrac12,\tfrac12)\), whereas two separate LSD atoms have \(2E_{\rm H}(1,0)\). The difference is the static-correlation error of LSD.

The BS determinant \(\Psi=a(1)b(2)\) is purely covalent and dissociates to two spin-polarised atoms in either theory. It has \(m=a^2-b^2\neq0\). The restricted solution thus has the right \(m\) and the wrong energy, and the BS solution has the right energy and the wrong \(m\).

Numbers are given for H₂ in the aug-cc-pVTZ basis. FCI was obtained by dense diagonalisation of the Hamiltonian in the space of products of Löwdin-orthogonalised orbitals, restricted only to functions even under two mirror planes that contain the axis; neither spin nor inversion symmetry was imposed. LSD means Slater exchange with PW92 correlation. BS solutions were started from one polarised atom on each centre, and integrals over space use a standard atom-centred quadrature. The atomic energies are \(-0.499821\) Ha (Hartree–Fock, exact in this basis for one electron), \(-0.478547\) Ha for LSD \((1,0)\) and \(-0.445508\) Ha for LSD \((\tfrac12,\tfrac12)\), the last from a self-consistent calculation with occupation one half in each spin. The LSD static-correlation error is \(2(0.478547-0.445508)=0.06608\) Ha \(=1.798\) eV. The table gives \(E-2E_{\rm H}\) in Ha, each method relative to its own polarised atoms.

| \(R\)/bohr | FCI | RHF | UHF | RLSD | ULSD |
|---|---|---|---|---|---|
| 1.4 | −0.17299 | −0.13338 | −0.13338 | −0.17963 | −0.17963 |
| 4 | −0.01612 | 0.08823 | −0.00290 | −0.00844 | −0.01775 |
| 6 | −0.00080 | 0.17514 | −0.00008 | 0.04569 | −0.00133 |
| 8 | −0.00005 | 0.21361 | −0.00000 | 0.06106 | −0.00014 |

At 1.4 bohr the BS start collapses to the restricted solution; symmetry breaks somewhere between 1.4 and 4 bohr in both theories. At 8 bohr (4.233 Å) RHF lies 5.81 eV and RLSD 1.66 eV above the separated atoms, while UHF and ULSD lie within 0.004 eV of them. The RLSD value, 0.06106 Ha, is 0.005 Ha short of its limit 0.06608 Ha. The half-space moment \(\tfrac12|\int \mathrm{sign}(z)\,m\,d^3r|\), with \(z\) measured along the axis from the bond midpoint, is 0.998 electron in UHF and 0.996 in ULSD at 8 bohr, whereas the FCI \(|m|\) is at the level of rounding error, about \(10^{-12}\) bohr⁻³ or less, at all four distances.

### What \(m\) fixes in a determinant

For a determinant of orthonormal spin orbitals \(\phi_i\), Laplace expansion along the first two electrons gives

\[
\Phi=\sqrt{\tfrac{(N-2)!}{N!}}\sum_{i<j}(\pm)\,[\phi_i(x_1)\phi_j(x_2)-\phi_j(x_1)\phi_i(x_2)]\,D_{ij}(x_3,\dots,x_N),
\]

where \(D_{ij}\) is the normalised determinant of the remaining orbitals. Different \(D_{ij}\) differ in at least one orbital and are orthogonal, and \(N(N-1)(N-2)!/N!=1\). The spin-resolved pair density is therefore \(\sum_{i<j}|\phi_i(x_1)\phi_j(x_2)-\phi_j(x_1)\phi_i(x_2)|^2\). The summand is symmetric in \(i,j\) and zero for \(i=j\), so the sum equals half the unrestricted sum. Expanding the square, the two direct terms are equal after relabelling, as are the two cross terms, and with \(\gamma(x,x')=\sum_i\phi_i(x)\phi_i^*(x')\),

\[
P(x_1,x_2)=\gamma(x_1,x_1)\,\gamma(x_2,x_2)-|\gamma(x_1,x_2)|^2 .
\]

Set \(\mathbf r_1=\mathbf r_2=\mathbf r\) and sum over spins. With the Hermitian \(2\times2\) matrix \(\gamma_{ss'}=\gamma(\mathbf rs,\mathbf rs')\), the first term gives \((\mathrm{tr}\,\gamma)^2=n^2\) and the second gives \(\mathrm{tr}\,\gamma^2\). Any such matrix can be written \(\gamma=\tfrac12(n\,\mathbb 1+\mathbf m\cdot\boldsymbol\sigma)\) with \(\mathbf m=\mathrm{tr}(\boldsymbol\sigma\gamma)\). Since \((\mathbf m\cdot\boldsymbol\sigma)^2=|\mathbf m|^2\mathbb 1\) and the Pauli matrices are traceless, \(\mathrm{tr}\,\gamma^2=\tfrac14(2n^2+2|\mathbf m|^2)\). Hence

\[
\Pi_0=\tfrac12\left(n^2-|\mathbf m|^2\right),
\]

where the subscript marks the value for a determinant. For collinear spins \(n^2-m^2=(n-m)(n+m)=4n_\uparrow n_\downarrow\), so \(\Pi_0=2n_\uparrow n_\downarrow=\tfrac12n^2(1-\zeta^2)\), and the on-top hole is \(\Pi_0/n-n=-\tfrac12n(1+\zeta^2)\).

Three consequences follow. A determinant has \(0\le 2\Pi_0/n^2\le1\). A restricted determinant has \(2\Pi_0/n^2=1\) everywhere and an on-top hole of depth \(-n/2\). A determinant can make \(\Pi_0\) vanish where \(n\neq0\) only by having \(|\zeta|=1\) there. The identity does not hold for correlated states: the FCI singlet has \(m=0\), yet its \(\eta\) is 0.515 at 1.4 bohr and \(3.5\times10^{-5}\) at 8 bohr.

### The 1s model

With \(a=e^{-r_A}/\sqrt\pi\) and \(b=e^{-r_B}/\sqrt\pi\), use prolate spheroidal coordinates \(\mu=(r_A+r_B)/R\in[1,\infty)\), \(\nu=(r_A-r_B)/R\in[-1,1]\), with volume element \(2\pi(R/2)^3(\mu^2-\nu^2)\,d\mu\,d\nu\) for axially symmetric functions. Define \(K(c)=\int_1^\infty d\mu\,e^{-c\mu}\int_{-1}^1d\nu\,(\mu^2-\nu^2)=\int_1^\infty(2\mu^2-\tfrac23)e^{-c\mu}d\mu\). From \(\int_1^\infty e^{-c\mu}d\mu=e^{-c}/c\) and, by two integrations by parts, \(\int_1^\infty\mu^2e^{-c\mu}d\mu=e^{-c}(1/c+2/c^2+2/c^3)\), one finds \(K(c)=4c^{-3}e^{-c}(1+c+c^2/3)\). Since \(ab=e^{-R\mu}/\pi\) and \(a^2b^2=e^{-2R\mu}/\pi^2\),

\[
S(R)=\int ab=\frac{R^3}{4}K(R)=e^{-R}\left(1+R+\tfrac13R^2\right),\qquad
\int a^2b^2=\frac{R^3}{4\pi}K(2R)=\frac{S(2R)}{8\pi}.
\]

The last step uses \(K(2R)=4S(2R)/(2R)^3\). At \(R=0\) it gives \(\int a^4=1/8\pi=0.039789\) bohr⁻³.

The relation \(\Pi=2\Psi(\mathbf r,\mathbf r)^2\) is applied to three amplitudes. The BS determinant \(a(1)b(2)\) has \(\Pi_{\rm BS}=2a^2b^2\), in agreement with \(\tfrac12[(a^2+b^2)^2-(a^2-b^2)^2]\). The Heitler–London (HL) singlet \([a(1)b(2)+b(1)a(2)]/\sqrt{2(1+S^2)}\) has \(\Pi_{\rm HL}=2(2ab)^2/[2(1+S^2)]=4a^2b^2/(1+S^2)\). The restricted state, with \(\sigma_g=(a+b)/\sqrt{2(1+S)}\), has \(\Pi_{\rm R}=2\sigma_g^4=(a+b)^4/[2(1+S)^2]\). As \(R\to\infty\) only \(a^4+b^4\) survives in the last numerator, so \(\int\Pi_{\rm R}\to\tfrac12\cdot2\int a^4=1/8\pi\). This remainder comes from the ionic products. Gauss–Legendre quadrature in \((\mu,\nu)\) gives \(\int\Pi_{\rm R}=0.03440\), 0.03732, 0.03914 bohr⁻³ at 4, 6, 8 bohr and 0.039789 at 20 bohr, while \(\int\Pi_{\rm BS}=S(2R)/4\pi\) is \(8.098\times10^{-4}\), \(2.983\times10^{-5}\), \(9.164\times10^{-7}\) bohr⁻³.

In this model the BS and singlet on-top densities both fall as \(R^2e^{-2R}\); neither is zero at finite \(R\), so "vanishing" is an asymptotic statement. They also differ pointwise by the factor \(\Pi_{\rm BS}/\Pi_{\rm HL}=(1+S^2)/2\). At 6 bohr, \(S=0.04710\) and \(\int\Pi_{\rm HL}=2\times2.9825\times10^{-5}/1.00222=5.952\times10^{-5}\) bohr⁻³. The factor is the singlet weight. For any determinant \(u(1)d(2)\) with orbital overlap \(s\), the symmetric part \(\tfrac12(ud+du)\) has squared norm \(\tfrac14(2+2s^2)\), so \(w=(1+s^2)/2\), \(\langle S^2\rangle=1-s^2\), and \(\Pi_0=w\,\Pi_S\), with \(\Pi_S\) the on-top density of the projected singlet.

### Why the wrong spin density costs no energy

For \(\mathbf r\) near A and large \(R\), the BS pair density \(a^2(\mathbf r)b^2(\mathbf r')+b^2(\mathbf r)a^2(\mathbf r')\) divided by \(n\simeq a^2(\mathbf r)\) is \(b^2(\mathbf r')\), and subtracting \(n(\mathbf r')=a^2+b^2\) leaves \(n_{xc}(\mathbf r,\mathbf r')=-a^2(\mathbf r')\). The HL singlet and the corresponding triplet differ from this pair density by \(\pm2a(\mathbf r)b(\mathbf r)a(\mathbf r')b(\mathbf r')\) and by normalisation factors \(1\pm S^2\), all exponentially small. The three states share their density, their hole and their energy as \(R\to\infty\). The hole removes the whole atomic electron density and has the largest possible on-top depth, \(-n\).

The BS moment is the interference term between two states that become degenerate. The FCI singlet–triplet gap is \(2.281\times10^{-2}\), \(1.006\times10^{-3}\) and \(3.44\times10^{-5}\) Ha at 4, 6 and 8 bohr. The equal mixture \((\Psi_S+\Psi_T)/\sqrt2\) of the two FCI states has half-space moments 0.9216, 0.9889 and 0.9982, against 0.9265, 0.9895 and 0.9982 for UHF, whose singlet weights are 0.5346, 0.5016 and 0.5001. The price of the admixture is \((1-w)(E_T-E_S)\). With the FCI gap as an estimate for the gap between the projected components, it is \(0.4654\times0.02281=0.0106\) Ha at 4 bohr and \(0.4984\times1.006\times10^{-3}=0.0005\) Ha at 6 bohr, a large part of the UHF errors relative to FCI, 0.0132 and 0.0007 Ha. The total density follows: \(\int|n-n_{\rm FCI}|\) is 0.121, 0.012 and 0.0008 electron for UHF, and 0.475, 0.629 and 0.587 for RHF.

The exact singlet has no spin density, yet at large \(R\) the broken-symmetry determinant shares its density, hole and energy, and in any determinant \(n\) and \(|\mathbf m|\) fix the on-top pair density. It remains to reread the LSD spin densities as a prediction of \(n\) and \(\Pi\), and to test where that prediction holds and where it fails.
